# Why White Gaussian Frequency Noise Gives a Lorentzian Laser Line: test program

```python
"""
Result under test: a constant-amplitude laser field exp(i*phase), whose
frequency noise is Gaussian and white with one-sided density S0 (Hz^2/Hz),
has a Lorentzian optical line with full width at half maximum pi*S0.

Symbols: tau = time delay, V(tau) = variance of the phase change in tau,
fc = roll-off frequency of the noise, a = size of a random phase jump,
k = flicker coefficient (density k/f), T = observation time
(the flicker noise is cut off sharply below the inverse of T),
alpha = linewidth enhancement factor, fr = relaxation frequency,
gamma = damping rate, RIN = relative intensity noise density
(assumed flat over the bandwidth).
"""
import numpy as np
from scipy.constants import c as light_speed
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, curve_fit
from scipy.signal import periodogram
from scipy.special import sici
from scipy.stats import poisson

rng = np.random.default_rng(12345)
pi = np.pi


def line_height(correlation, tau, f):
    """Two-sided Fourier transform of an even, real field correlation."""
    return 2 * simpson(correlation * np.cos(2 * pi * f * tau), x=tau)


def line_fwhm(correlation, tau, f_upper):
    half = line_height(correlation, tau, 0.0) / 2
    return 2 * brentq(lambda f: line_height(correlation, tau, f) - half,
                      0.0, f_upper)


# ---------- simulation of noise records and their optical spectra ----------
S_sim = 1.0                     # Hz^2/Hz
rate = 200.0                    # samples per second
dt = 1 / rate
n_samples = 2**14
lag = 20
tau_lag = lag * dt


def simulate(draw_frequency, batches=6, batch_size=50):
    noise_density = 0.0
    optical = np.zeros(n_samples)
    variance = 0.0
    coherence = 0.0
    for _ in range(batches):
        freq = draw_frequency((batch_size, n_samples))
        _, psd = periodogram(freq, rate, detrend=False, axis=1)
        noise_density = noise_density + psd.mean(axis=0) / batches
        phase = 2 * pi * dt * np.cumsum(freq, axis=1)
        step = phase[:, lag:] - phase[:, :-lag]
        variance += np.mean(step**2) / batches
        coherence += np.mean(np.cos(step)) / batches
        field = np.exp(1j * phase)
        optical += np.mean(np.abs(np.fft.fft(field, axis=1))**2, axis=0)
    f = np.fft.fftfreq(n_samples, dt)
    keep = np.abs(f) < 8.0

    def log_line(x, log_peak, half_width, exponent):
        return log_peak - np.log1p(np.abs(x / half_width)**exponent)

    data = np.log(optical[keep])
    fit, _ = curve_fit(log_line, np.abs(f[keep]), data,
                       p0=(data.max(), 1.0, 1.7),
                       bounds=([-50, 0.05, 0.5], [50, 20, 5]))
    inner = noise_density[1:-1]
    n_part = len(inner) // 4
    return dict(density=inner.mean(), low=inner[:n_part].mean(),
                high=inner[-n_part:].mean(), variance=variance,
                coherence=coherence, width=2 * fit[1], exponent=fit[2])


gauss = simulate(lambda shape: rng.normal(0, np.sqrt(S_sim * rate / 2), shape))
V_lag = 2 * pi**2 * S_sim * tau_lag
assert abs(gauss["density"] / S_sim - 1) < 0.01
assert abs(gauss["variance"] / V_lag - 1) < 0.03
assert abs(gauss["coherence"] - np.exp(-V_lag / 2)) < 0.015
assert abs(gauss["width"] / (pi * S_sim) - 1) < 0.03   # sampling noise
assert abs(gauss["exponent"] - 2) < 0.05

# Poisson phase jumps +a or -a: same white density, other statistics
a = 2.0
jump_rate = 2 * pi**2 * S_sim / a**2


def jump_frequency(shape):
    up = rng.poisson(jump_rate * dt / 2, shape)
    down = rng.poisson(jump_rate * dt / 2, shape)
    return a * (up - down) / (2 * pi * dt)


jumps = simulate(jump_frequency)
jump_ratio = 2 * (1 - np.cos(a)) / a**2
assert abs(jumps["density"] / S_sim - 1) < 0.03
assert abs(jumps["low"] / jumps["high"] - 1) < 0.03
assert abs(jumps["variance"] / V_lag - 1) < 0.03
assert abs(jumps["width"] / (pi * S_sim * jump_ratio) - 1) < 0.04
assert abs(jumps["exponent"] - 2) < 0.06
counts = np.arange(200)
for size in (0.1, a, 2 * pi):
    mean_count = 2 * pi**2 * S_sim / size**2 * 0.05
    explicit = np.sum(poisson.pmf(counts, mean_count) * np.cos(size)**counts)
    assert abs(explicit - np.exp(-mean_count * (1 - np.cos(size)))) < 1e-9

# ---------- phase variance: frequency road against time road ----------
x = np.linspace(0, 200 * pi, 400001)
sine_integral = simpson(np.sinc(x / pi)**2, x=x) + 1 / (2 * x[-1])
assert abs(sine_integral - pi / 2) < 1e-6


def rolled_variance(tau, S0, fc):
    wc = 2 * pi * fc
    return 2 * pi**2 * S0 * (tau + np.expm1(-wc * tau) / wc)


fc_test, tau_test = 2.0, 0.3
by_frequency = quad(lambda f: 4 * S_sim / (1 + (f / fc_test)**2)
                    * (pi * tau_test * np.sinc(f * tau_test))**2,
                    0, 400, limit=2000)[0]
by_time = quad(lambda s: 8 * pi**2 * (tau_test - s) * S_sim * pi * fc_test / 2
               * np.exp(-2 * pi * fc_test * s), 0, tau_test)[0]
assert abs(by_frequency / by_time - 1) < 1e-5
assert abs(rolled_variance(tau_test, S_sim, fc_test) / by_time - 1) < 1e-8

# Gaussian average of exp(i*phase), by quadrature over the distribution
for V in (0.5, 2.0, 5.0):
    average = quad(lambda p: np.cos(p) * np.exp(-p**2 / (2 * V))
                   / np.sqrt(2 * pi * V), -12 * np.sqrt(V), 12 * np.sqrt(V),
                   limit=300)[0]
    assert abs(average - np.exp(-V / 2)) < 1e-8

# ---------- how wide the white band must be ----------
band_results = []
for fc in (0.001, 0.1, 1.0, 10.0, 100.0):
    sigma = np.sqrt(pi * S_sim * fc / 2)
    tau = np.linspace(0, max(3.0, 12 / (2 * pi * sigma)), 40001)
    width = line_fwhm(np.exp(-rolled_variance(tau, S_sim, fc) / 2), tau, 10.0)
    gaussian_width = np.sqrt(8 * np.log(2)) * sigma
    band_results.append((fc, width / (pi * S_sim), width / gaussian_width))
assert abs(band_results[0][2] - 1) < 0.02    # finite fc/S0 shifts it slightly
assert abs(band_results[-1][1] - 1) < 0.002

# ---------- worked example: rough values, III-V-on-silicon DFB laser ----------
S0 = 1e5                        # Hz^2/Hz
wavelength = 1550e-9            # m
k_flicker = 1e10                # Hz^2
alpha, fr, gamma = 3.0, 5e9, 5e9
RIN, bandwidth = 10**(-150 / 10), 10e9

linewidth = pi * S0
carrier = light_speed / wavelength
width_m = wavelength**2 * linewidth / light_speed
exact_width_m = (light_speed / (carrier - linewidth / 2)
                 - light_speed / (carrier + linewidth / 2))
assert abs(exact_width_m / width_m - 1) < 1e-5   # rounding in the difference
coherence_time = 1 / (pi * linewidth)
tau = np.linspace(0, 40 * coherence_time, 40001)
white_correlation = np.exp(-pi**2 * S0 * tau)
numeric_width = line_fwhm(white_correlation, tau, 10 * S0)
assert abs(numeric_width / linewidth - 1) < 1e-6
for f in (0.0, 0.5 * linewidth, 2 * linewidth):
    lorentz = (linewidth / 2 / pi) / (f**2 + (linewidth / 2)**2)
    assert abs(line_height(white_correlation, tau, f) / lorentz - 1) < 1e-5


def flicker_variance(tau, k, T):
    x1 = np.maximum(pi * tau / T, 1e-12)
    bracket = (np.sin(x1)**2 / (2 * x1**2) + np.sin(2 * x1) / (2 * x1)
               - sici(2 * x1)[1])
    return 4 * pi**2 * k * tau**2 * bracket


tau_check, T_check = 1e-6, 1e-2
flicker_quad = quad(lambda u: np.sin(np.exp(u))**2 * np.exp(-2 * u),
                    np.log(pi * tau_check / T_check), np.log(200.0),
                    limit=2000)[0] * 4 * pi**2 * k_flicker * tau_check**2
assert abs(flicker_variance(tau_check, k_flicker, T_check)
           / flicker_quad - 1) < 1e-4
flicker_widths = []
for T in (1e-3, 1e-2, 1e-1):
    correlation = white_correlation * np.exp(
        -flicker_variance(tau, k_flicker, T) / 2)
    flicker_widths.append((T, line_fwhm(correlation, tau, 10 * S0)))
assert flicker_widths[0][1] < flicker_widths[1][1] < flicker_widths[2][1]

# relaxation resonance: constant added to V far beyond the damping time
S_floor = S0 / (1 + alpha**2)
g = gamma / (2 * pi * fr)
extra_variance = pi * S_floor * alpha**2 * (1 - g**2) / (g * fr)
x = np.linspace(0, 2000, 2000001)
excess = 1 / ((1 - x**2)**2 + (g * x)**2) - 1
tau_long = 5e-9
weight = (pi * fr * tau_long * np.sinc(x * fr * tau_long))**2
direct = 4 * S_floor * alpha**2 / fr * simpson(excess * weight, x=x)
assert abs(direct / extra_variance - 1) < 2e-3
resonance_fraction = 1 - np.exp(-extra_variance / 2)

# intensity noise: share of field power outside the mean amplitude
power_variance = RIN * bandwidth
nodes, weights = np.polynomial.hermite_e.hermegauss(20)
weights = weights / weights.sum()
amplitude = np.sqrt(1 + np.sqrt(power_variance) * nodes)
mean_amplitude = np.sum(weights * amplitude)
intensity_fraction = np.sum(weights * (amplitude - mean_amplitude)**2)
assert abs(intensity_fraction / (power_variance / 4) - 1) < 1e-3

# ---------- printed numbers ----------
print("SIMULATION, S0 = %.1f Hz^2/Hz, delay = %.2f s" % (S_sim, tau_lag))
print("pi*S0 = %.4f Hz" % (pi * S_sim))
print("formula phase variance = %.4f rad^2" % V_lag)
print("formula field correlation = %.4f" % np.exp(-V_lag / 2))
for name, r in (("Gaussian", gauss), ("jumps", jumps)):
    print("%s: measured noise density = %.4f Hz^2/Hz" % (name, r["density"]))
    print("%s: phase variance = %.4f rad^2" % (name, r["variance"]))
    print("%s: field correlation = %.4f" % (name, r["coherence"]))
    print("%s: fitted FWHM = %.3f Hz" % (name, r["width"]))
    print("%s: fitted wing exponent = %.3f" % (name, r["exponent"]))
print("jump size = %.1f rad, jump rate = %.3f 1/s" % (a, jump_rate))
print("jump width / (pi*S0), formula = %.4f" % jump_ratio)
print("jump FWHM, formula = %.3f Hz" % (pi * S_sim * jump_ratio))
print("FINITE NOISE BANDWIDTH")
for fc, to_white, to_gauss in band_results:
    print("fc/S0 = %g: FWHM/(pi*S0) = %.4f, FWHM/Gaussian = %.4f"
          % (fc, to_white, to_gauss))
print("EXAMPLE, rough III-V-on-silicon DFB values")
print("S0 = %.1e Hz^2/Hz, wavelength = %.0f nm" % (S0, wavelength * 1e9))
print("linewidth pi*S0 = %.2f kHz" % (linewidth / 1e3))
print("FWHM from numerical transform = %.2f kHz" % (numeric_width / 1e3))
print("linewidth in wavelength = %.3f fm" % (width_m * 1e15))
print("carrier frequency = %.2f THz" % (carrier / 1e12))
print("linewidth / carrier frequency = %.2e" % (linewidth / carrier))
print("1/e coherence time = %.4f us" % (coherence_time * 1e6))
print("vacuum coherence length = %.1f m" % (light_speed * coherence_time))
print("NEGLECTED EFFECTS")
print("flicker coefficient k = %.1e Hz^2" % k_flicker)
print("flicker corner k/S0 = %.0f kHz" % (k_flicker / S0 / 1e3))
for T, width in flicker_widths:
    print("with flicker, T = %g ms: FWHM = %.1f kHz, ratio to pi*S0 = %.3f"
          % (T * 1e3, width / 1e3, width / linewidth))
print("alpha = %.1f, fr = %.1f GHz, gamma = %.1e 1/s"
      % (alpha, fr / 1e9, gamma))
print("high-frequency floor S_ST = %.1e Hz^2/Hz" % S_floor)
print("fr/S0 = %.1e" % (fr / S0))
print("resonance: extra phase variance = %.3e rad^2" % extra_variance)
print("resonance: power moved from line = %.3e" % resonance_fraction)
print("RIN = %.0f dB/Hz, bandwidth = %.0f GHz"
      % (10 * np.log10(RIN), bandwidth / 1e9))
print("intensity noise: power in pedestal = %.2e" % intensity_fraction)
print("all assertions hold")
```

It prints:

```
SIMULATION, S0 = 1.0 Hz^2/Hz, delay = 0.10 s
pi*S0 = 3.1416 Hz
formula phase variance = 1.9739 rad^2
formula field correlation = 0.3727
Gaussian: measured noise density = 1.0008 Hz^2/Hz
Gaussian: phase variance = 1.9783 rad^2
Gaussian: field correlation = 0.3722
Gaussian: fitted FWHM = 3.147 Hz
Gaussian: fitted wing exponent = 1.996
jumps: measured noise density = 1.0006 Hz^2/Hz
jumps: phase variance = 1.9831 rad^2
jumps: field correlation = 0.4961
jumps: fitted FWHM = 2.234 Hz
jumps: fitted wing exponent = 1.997
jump size = 2.0 rad, jump rate = 4.935 1/s
jump width / (pi*S0), formula = 0.7081
jump FWHM, formula = 2.224 Hz
FINITE NOISE BANDWIDTH
fc/S0 = 0.001: FWHM/(pi*S0) = 0.0294, FWHM/Gaussian = 0.9911
fc/S0 = 0.1: FWHM/(pi*S0) = 0.2706, FWHM/Gaussian = 0.9108
fc/S0 = 1: FWHM/(pi*S0) = 0.6758, FWHM/Gaussian = 0.7194
fc/S0 = 10: FWHM/(pi*S0) = 0.9805, FWHM/Gaussian = 0.3300
fc/S0 = 100: FWHM/(pi*S0) = 0.9998, FWHM/Gaussian = 0.1064
EXAMPLE, rough III-V-on-silicon DFB values
S0 = 1.0e+05 Hz^2/Hz, wavelength = 1550 nm
linewidth pi*S0 = 314.16 kHz
FWHM from numerical transform = 314.16 kHz
linewidth in wavelength = 2.518 fm
carrier frequency = 193.41 THz
linewidth / carrier frequency = 1.62e-09
1/e coherence time = 1.0132 us
vacuum coherence length = 303.8 m
NEGLECTED EFFECTS
flicker coefficient k = 1.0e+10 Hz^2
flicker corner k/S0 = 100 kHz
with flicker, T = 1 ms: FWHM = 757.8 kHz, ratio to pi*S0 = 2.412
with flicker, T = 10 ms: FWHM = 863.1 kHz, ratio to pi*S0 = 2.747
with flicker, T = 100 ms: FWHM = 953.3 kHz, ratio to pi*S0 = 3.034
alpha = 3.0, fr = 5.0 GHz, gamma = 5.0e+09 1/s
high-frequency floor S_ST = 1.0e+04 Hz^2/Hz
fr/S0 = 5.0e+04
resonance: extra phase variance = 3.463e-04 rad^2
resonance: power moved from line = 1.731e-04
RIN = -150 dB/Hz, bandwidth = 10 GHz
intensity noise: power in pedestal = 2.50e-06
all assertions hold
```
